# Hydrogen from the surface and the slowing of silicon regrowth: a numerical check

```python
"""Slowing of solid-phase epitaxial regrowth of Si by hydrogen from the surface.

Result under test: an amorphous layer (surface x=0, interface x=s) regrows at
  v = v0*(1 - share*theta),  theta = ci/(ci + K),
where ci is the hydrogen concentration at the interface. Hydrogen obeys
c_t = D*c_xx, c(0)=cs, and -D*c_x + v*ci = h*ci at the moving interface.
Claims: (a) a closed law for the arrival of hydrogen at the interface;
(b) near the surface dv/ds has the sign of h - vs, so the rate falls all the
way to the surface only if the leak velocity h exceeds the slowed rate vs.
Symbols: v0 hydrogen-free rate, share = part of v0 carried by blockable
defects, K half-blocking concentration, D diffusivity in amorphous Si,
h leak velocity into the crystal. Lengths in nm, times in s.
Inside the solver concentrations are divided by cs.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, erfcx

# Rough, round parameters; v0 and diffusivity are of the size found in Si near
# 873 K. The partition is not: it puts about 1e16 cm^-3 of hydrogen in the
# crystal, to illustrate a strong leak. Crystalline Si at 873 K under one
# atmosphere of H2 dissolves only about 1e11 cm^-3. If cs also corresponds to
# about one atmosphere, h is below 1e-4 nm/s, and the case without leak (h=0)
# is the better guide to real Si.
temperature = 873.0        # K
start_depth = 2000.0       # nm
v0 = 1.0                   # nm/s
diffusivity = 500.0        # nm^2/s
surface_conc = 0.02        # nm^-3
half_conc = 0.02           # nm^-3
share = 0.5
crystal_diff = 2.0e9       # nm^2/s
wafer = 5.0e5              # nm
partition = 5.0e-4         # crystal/amorphous concentration ratio
site_density = 0.1         # nm^-2
release_energy = 2.5       # eV
attempt_rate = 1.0e13      # 1/s
growth_energy = 2.7        # eV
lattice = 0.543            # nm
last_depth = 2.0           # nm, where the integration stops

K = half_conc / surface_conc
leak = partition * crystal_diff / wafer
memory_time = wafer**2 / (3 * crystal_diff)
kT = boltzmann * temperature / charge
release_rate = attempt_rate * np.exp(-release_energy / kT)
v_surface = v0 * (1 - share / (1 + K))


def regrow(s0=start_depth, D=diffusivity, h=leak, blocked=share, nodes=200,
           preload=0.0, sites=0.0, release=None, store=0.0, stop=last_depth):
    """Conservative moving-grid solution, advanced in regrown thickness.

    sites: site density/cs (nm); release: release rate (1/s), None for fast
    equilibrium; store: extra hydrogen capacity of the crystal (nm).
    """
    du = 1.0 / nodes
    faces = (np.arange(nodes) + 0.5) * du

    def site_state(ci, theta):
        if release is None:
            return ci / (ci + K), 0.0
        return theta, release * ((1 - theta) * ci / K - theta)

    def slope(grown, y):
        s = s0 - grown
        c = np.concatenate(([1.0], y[:nodes]))
        ci = c[-1]
        theta, theta_rate = site_state(ci, y[-1])
        v = v0 * (1 - blocked * theta)
        flux = (-D * np.diff(c) / (s * du)
                + faces * v * 0.5 * (c[1:] + c[:-1]))
        out = np.empty(nodes + 2)
        out[:nodes-1] = (flux[:-1] - flux[1:]) / (s * du) + v * c[1:-1] / s
        out[nodes-1] = ((flux[-1] - h * ci - sites * theta_rate
                         + 0.5 * v * ci * du) / (0.5 * s * du + store))
        out[nodes] = 1.0
        out[nodes+1] = theta_rate
        return out / v

    depths = np.arange(s0, stop, -10.0)
    depths = np.append(depths, stop)
    y0 = np.zeros(nodes + 2)
    y0[:nodes] = preload
    sol = solve_ivp(slope, (0.0, s0 - stop), y0, method="BDF",
                    t_eval=s0 - depths, rtol=1e-7, atol=1e-9)
    assert sol.success
    ci = sol.y[nodes-1]
    theta = ci / (ci + K) if release is None else sol.y[-1]
    return {"s": depths, "c": ci, "t": sol.y[nodes],
            "v": v0 * (1 - blocked * theta)}


def at(run, name, depth):
    return float(np.interp(depth, run["s"][::-1], run[name][::-1]))


def arrival(s, t, h, D=diffusivity):
    """Closed law for ci/cs while the front still moves at v0."""
    z = s / (2 * np.sqrt(D * t))
    if h == 0:
        ierfc = np.exp(-z*z) / np.sqrt(np.pi) - z * erfc(z)
        return 2 * erfc(z) + 2 * v0 * np.sqrt(t / D) * ierfc
    tail = np.exp(-z*z) * erfcx(z + h * np.sqrt(t / D))
    return v0 / h * erfc(z) + (2 - v0 / h) * tail


def arrival_depth(s0, D):
    length = D / v0
    return 2 * length * (np.sqrt(1 + s0 / length) - 1)


# Site blocking: stationary state of a capture-release chain of six sites
n_sites, trial_conc = 6, 0.7
chain = np.zeros((n_sites + 1, n_sites + 1))
for n in range(n_sites + 1):
    up, down = trial_conc * (n_sites - n), K * n
    chain[n, n] -= up + down
    if n < n_sites:
        chain[n+1, n] += up
    if n > 0:
        chain[n-1, n] += down
system = np.vstack((chain, np.ones(n_sites + 1)))
target = np.append(np.zeros(n_sites + 1), 1.0)
population = np.linalg.lstsq(system, target, rcond=None)[0]
filled = population @ np.arange(n_sites + 1) / n_sites
assert abs(filled - trial_conc / (trial_conc + K)) < 1e-10

# Crystal leak and its memory: finite-difference diffusion through the wafer,
# for an interface concentration varying as exp(growth*t)
cells, growth = 400, 1e-3
dx = wafer / cells
matrix = (np.diag(np.full(cells-1, 2*crystal_diff/dx**2 + growth))
          - np.diag(np.full(cells-2, crystal_diff/dx**2), 1)
          - np.diag(np.full(cells-2, crystal_diff/dx**2), -1))
source = np.zeros(cells - 1)
source[0] = crystal_diff * partition / dx**2
inside = np.linalg.solve(matrix, source)
inlet = (crystal_diff * (partition - inside[0]) / dx
         + growth * partition * dx / 2)
assert abs(inlet / (leak * (1 + growth * memory_time)) - 1) < 1e-3

# Arrival law against the moving-boundary solution at constant velocity
arrival_error, late_error = 0.0, 0.0
for h in (0.0, leak):
    tracer = regrow(h=h, blocked=0.0, stop=1000.0)
    for depth in (1400.0, 1200.0):
        law = arrival(depth, (start_depth - depth) / v0, h)
        arrival_error = max(arrival_error,
                            abs(law / at(tracer, "c", depth) - 1))
    law = arrival(1000.0, (start_depth - 1000.0) / v0, h)
    late_error = max(late_error, abs(law / at(tracer, "c", 1000.0) - 1))
assert arrival_error < 5e-3

# Full problem, with feedback of hydrogen on the rate
base = regrow()
coarse = regrow(nodes=100)
mesh_shift = np.max(np.abs(base["v"] - coarse["v"]))
assert mesh_shift < 2e-3
assert np.all(np.diff(base["v"]) < 1e-5)      # falls all the way here

s_arrive = arrival_depth(start_depth, diffusivity)
root = brentq(lambda s: s - 2*np.sqrt(diffusivity*(start_depth-s)/v0),
              1.0, start_depth - 1e-6)
assert abs(root / s_arrive - 1) < 1e-8
c_arrive = at(base, "c", s_arrive)
c_arrive_law = arrival(s_arrive, (start_depth - s_arrive) / v0, leak)
# The law omits the small slowing already present, hence five per cent
assert abs(c_arrive_law / c_arrive - 1) < 0.05

# Slope of the rate near the surface, for strong leak and for no leak
sealed = regrow(h=0.0)
slopes = []
for run, h in ((base, leak), (sealed, 0.0)):
    measured = (run["v"][-1] - v_surface) / last_depth
    law = share * v0 * K * (h - v_surface) / (diffusivity * (1 + K)**2)
    # Next order in depth is of relative size (rate)*(depth)/(diffusivity)
    assert abs(measured / law - 1) < 0.02
    slopes.append((measured, law))
lowest = int(np.argmin(sealed["v"]))
assert 0 < lowest < len(sealed["v"]) - 1
assert sealed["v"][-1] - sealed["v"][lowest] > 1e-3

# Controls: preloaded layer, slow diffusion, thinner starting layer
flat = regrow(h=v_surface, preload=1.0)
flat_spread = np.ptp(flat["v"])
assert flat_spread < 1e-5
slow = regrow(D=diffusivity / 10)
assert at(slow, "v", 800.0) > 0.99 * v0
assert at(slow, "v", 800.0) > at(base, "v", 800.0)
thin = regrow(s0=1000.0)
assert at(thin, "v", 800.0) > at(base, "v", 800.0) + 0.01

# Neglected effects
lagged = regrow(sites=site_density / surface_conc, release=release_rate)
remembered = regrow(store=leak * memory_time)
lag_shift = np.max(np.abs(lagged["v"] - base["v"]))
memory_shift = np.max(np.abs(remembered["v"] - base["v"]))
leaked = leak * surface_conc * np.sum(
    0.5 * (base["c"][1:] + base["c"][:-1]) * np.diff(base["t"]))
events = share * v0 / (lattice**3 / 8 * site_density)
lost_time = base["t"][-1] - (start_depth - last_depth) / v0


def arrhenius_ratio(T):
    return np.exp(-growth_energy*charge/boltzmann*(1/T - 1/temperature))


cooler = brentq(lambda T: arrhenius_ratio(T) - v_surface / v0,
                temperature - 100, temperature)
drop = temperature - cooler
drop_law = kT * temperature * np.log(v0 / v_surface) / growth_energy
assert abs(drop_law / drop - 1) < 0.03

print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"starting thickness: {start_depth:.0f} nm")
print(f"hydrogen-free rate v0: {v0:.2f} nm/s")
print(f"diffusivity in amorphous Si: {diffusivity:.0f} nm^2/s")
print(f"length D/v0: {diffusivity/v0:.0f} nm")
print(f"surface hydrogen cs: {surface_conc*1e21:.1e} cm^-3")
print(f"half-blocking concentration K: {half_conc*1e21:.1e} cm^-3")
print(f"blockable share of rate: {share:.2f}")
print(f"crystal diffusivity: {crystal_diff:.1e} nm^2/s")
print(f"wafer thickness: {wafer:.1e} nm; partition: {partition:.1e}")
print(f"leak velocity h: {leak:.2f} nm/s")
print(f"rate at surface vs: {v_surface:.4f} nm/s")
print("depth (nm), time (s), ci/cs, rate (nm/s), with leak:")
for depth in (1600., 1200., 800., 400., 200., 50., 2.):
    print(f"  {depth:.0f}, {at(base,'t',depth):.1f}, "
          f"{at(base,'c',depth):.4f}, {at(base,'v',depth):.4f}")
print(f"arrival depth: {s_arrive:.1f} nm")
print(f"ci/cs there, full solution: {c_arrive:.4f}")
print(f"ci/cs there, arrival law: {c_arrive_law:.4f}")
print(f"largest arrival-law error, 1400 and 1200 nm: {arrival_error:.2e}")
print(f"largest arrival-law error, 1000 nm: {late_error:.2e}")
for label, pair in zip(("with leak", "no leak"), slopes):
    print(f"surface dv/ds, {label}: solved {pair[0]:.4e}, "
          f"law {pair[1]:.4e} 1/s")
print(f"no leak: lowest rate {sealed['v'][lowest]:.4f} nm/s "
      f"at depth {sealed['s'][lowest]:.0f} nm")
print(f"no leak: ci/cs at lowest rate: {sealed['c'][lowest]:.4f}")
print(f"no leak: rate at 2 nm: {sealed['v'][-1]:.4f} nm/s")
print(f"preloaded layer, h=vs: rate {flat['v'][0]:.4f} nm/s, "
      f"spread {flat_spread:.1e} nm/s")
print(f"D/10: arrival depth {arrival_depth(start_depth,diffusivity/10):.1f}"
      f" nm; rate at 800 nm {at(slow,'v',800.):.4f} nm/s")
print(f"1000 nm start: rate at 800 nm {at(thin,'v',800.):.4f} nm/s")
print(f"regrowth time to 2 nm: {base['t'][-1]:.1f} s")
print(f"time lost to hydrogen: {lost_time:.1f} s")
print(f"mesh shift of rate, 100 to 200 cells: {mesh_shift:.1e} nm/s")
print(f"assumed site density: {site_density*1e14:.1e} cm^-2")
print(f"release energy: {release_energy:.2f} eV; "
      f"attempt rate: {attempt_rate:.1e} 1/s")
print(f"hydrogen release rate: {release_rate:.4f} 1/s")
print(f"atoms crystallized per free site: {events:.0f} 1/s")
print(f"largest rate shift with leak, site lag and storage: {lag_shift:.4f} nm/s")
print(f"crystal memory time: {memory_time:.1f} s")
print(f"largest rate shift, crystal memory: {memory_shift:.4f} nm/s")
print(f"hydrogen leaked into crystal: {leaked*1e14:.2e} cm^-2")
print(f"growth activation energy: {growth_energy:.2f} eV")
print(f"temperature drop imitating vs: {drop:.2f} K")
print("no test failed")
```

Running it gives:

```
temperature: 873 K; kT: 0.07523 eV
starting thickness: 2000 nm
hydrogen-free rate v0: 1.00 nm/s
diffusivity in amorphous Si: 500 nm^2/s
length D/v0: 500 nm
surface hydrogen cs: 2.0e+19 cm^-3
half-blocking concentration K: 2.0e+19 cm^-3
blockable share of rate: 0.50
crystal diffusivity: 2.0e+09 nm^2/s
wafer thickness: 5.0e+05 nm; partition: 5.0e-04
leak velocity h: 2.00 nm/s
rate at surface vs: 0.7500 nm/s
depth (nm), time (s), ci/cs, rate (nm/s), with leak:
  1600, 400.4, 0.0151, 0.9926
  1200, 817.0, 0.1846, 0.9221
  800, 1267.5, 0.3874, 0.8604
  400, 1743.2, 0.5499, 0.8226
  200, 1989.9, 0.6848, 0.7968
  50, 2181.7, 0.8904, 0.7645
  2, 2245.1, 0.9950, 0.7506
arrival depth: 1236.1 nm
ci/cs there, full solution: 0.1649
ci/cs there, arrival law: 0.1650
largest arrival-law error, 1400 and 1200 nm: 8.07e-05
largest arrival-law error, 1000 nm: 1.87e-04
surface dv/ds, with leak: solved 3.1156e-04, law 3.1250e-04 1/s
surface dv/ds, no leak: solved -1.8769e-04, law -1.8750e-04 1/s
no leak: lowest rate 0.6677 nm/s at depth 480 nm
no leak: ci/cs at lowest rate: 1.9822
no leak: rate at 2 nm: 0.7496 nm/s
preloaded layer, h=vs: rate 0.7500 nm/s, spread 0.0e+00 nm/s
D/10: arrival depth 540.3 nm; rate at 800 nm 0.9923 nm/s
1000 nm start: rate at 800 nm 0.9540 nm/s
regrowth time to 2 nm: 2245.1 s
time lost to hydrogen: 247.1 s
mesh shift of rate, 100 to 200 cells: 1.1e-05 nm/s
assumed site density: 1.0e+13 cm^-2
release energy: 2.50 eV; attempt rate: 1.0e+13 1/s
hydrogen release rate: 0.0370 1/s
atoms crystallized per free site: 250 1/s
largest rate shift with leak, site lag and storage: 0.0051 nm/s
crystal memory time: 41.7 s
largest rate shift, crystal memory: 0.0059 nm/s
hydrogen leaked into crystal: 3.00e+15 cm^-2
growth activation energy: 2.70 eV
temperature drop imitating vs: 6.94 K
no test failed
```
